# Nondegenerate injection in the Lundstrom on-current

## Statement

For a sheet charge $Q=qn$ (magnitude) at the top of the source barrier and channel width $W$, the saturation current is

$$I_0=WQv_0,\qquad v_0=v_T\frac{1-r}{1+r}=v_T\frac{\mathcal T}{2-\mathcal T},\qquad \frac1{v_0}=\frac1{v_T}+\frac1{\mu E(0)} .$$

Here $r$ is the backscattering coefficient, $\mathcal T=1-r$, $v_T=\sqrt{2kT/(\pi m)}$ is the nondegenerate injection velocity, $\mu$ is the mobility and $E(0)$ is the magnitude of the field at the start of the channel.

The assumption examined is **Maxwell–Boltzmann statistics**. With Fermi–Dirac statistics, the first correction at fixed $n$, $\mu$ and $E(0)$ is

$$\boxed{\frac{I-I_0}{I_0}\simeq\left(1-\frac1{\sqrt2}\right)\frac nN\,\frac{v_0}{v_T}},\qquad N=\frac{mkT}{\pi\hbar^2}.$$

It raises the current, and it vanishes in the drift limit $v_0\ll v_T$.

**Premises.** There is one isotropic parabolic subband with twofold spin degeneracy. Injection from the drain is neglected. The coefficient $r$ is the same at all energies, so the returning stream has $r$ times the occupation of the injected one.

## Size in an InGaAs HEMT

The mobility is 10000 cm²/(V s). The model assumes $T=$ 300 K, $m=$ 0.05 $m_e$, $n=$ 10¹² cm⁻², gate length $L=$ 50 nm and overdrive $V_{ov}=V_G-V_t=$ 0.3 V, where $V_t$ is the threshold voltage. It also assumes $E(0)=V_{ov}/(2L)$.

| Quantity | Value |
|---|---|
| $v_T$ | 2.41 × 10⁷ cm/s |
| $\mu E(0)$ | 3.00 × 10⁸ cm/s |
| $n/N$ | 1.85 |
| $I_0/W$ | 357 A/m |
| First correction | 50.2 % |
| Correction without expansion | 51.5 % |

The model channel is degenerate, since $n>N$. The first correction nevertheless agrees with the unexpanded one to within a tenth of the latter. Because $\mu E(0)$ is more than ten times $v_T$, injection limits the current, and the correction to injection reaches the current almost undiminished: $v_0/v_T=$ 0.926.

## Proof

### Where the assumption enters

Let the injected stream have density $n_+$ and mean forward velocity $v_+$. The returning stream has density $rn_+$ and the same speed, so

$$n=(1+r)n_+,\qquad \frac IW=q(1-r)n_+v_+,\qquad \frac{I}{WQ}=v_+\frac{1-r}{1+r}.$$

Maxwell–Boltzmann statistics enter first by setting $v_+=v_T$, whatever the density.

They enter again through the mobility. Take $r=l/(l+\lambda)$, with $\lambda$ the mean free path for backscattering and $l=kT/[qE(0)]$. In a long field-free slab of length $d$, $l$ is replaced by $d$, and the flux tends to $nv_T\lambda/(2d)$. Comparison with Fick's law gives the diffusion coefficient $D=v_T\lambda/2$. The nondegenerate Einstein relation $D=\mu kT/q$ then yields

$$\frac{2l}{\lambda}=\frac{v_T}{\mu E(0)},\qquad v_0=\frac{v_T}{1+2l/\lambda},$$

which is the reciprocal sum in the statement.

For $\mu E(0)\ll v_T$ it reduces to $v_0=\mu E(0)$. In the gradual-channel model with gate capacitance $C$ per area, $Q(x)=C(V_{ov}-V)$. Constant drift current and pinch-off at $x=L$ give $V=V_{ov}(1-\sqrt{1-x/L})$, hence $E(0)=V_{ov}/(2L)$ and the square law $I_0=W\mu CV_{ov}^2/(2L)$.

### Dropping it

Let $\eta$ be the Fermi level of the injected stream above the subband edge, in units of $kT$, and let $F_j$ be the Fermi–Dirac integral normalised by $1/\Gamma(j+1)$. Integration over the forward half of $k$-space gives

$$n_+=\frac N2F_0(\eta),\qquad n_+v_+=\frac N2v_TF_{1/2}(\eta).$$

With $F_0=\ln(1+e^\eta)$ and $u=2n/[N(1+r)]$, the density condition is $F_0(\eta)=u$. Therefore

$$v_+=B(u)\,v_T,\qquad B(u)=\frac{F_{1/2}(\ln(e^u-1))}{u}.$$

Put $z=e^\eta=u+u^2/2+\dots$ into $F_{1/2}=z-z^2/2^{3/2}+\dots$:

$$B(u)=1+cu+\dots,\qquad c=\frac12\left(1-\frac1{\sqrt2}\right).$$

The ratio $l/\lambda$ must now be fixed without the nondegenerate Einstein relation. Keep $r=l/(l+\lambda)$, and take $\lambda\propto\mu$ and $l$ independent of $\mu$ at fixed $n$ and $E(0)$. Require also that the velocity tend to $\mu E(0)$ as $\mu\to0$. In that limit $r\to1$ and $u\to n/N$, so

$$\frac{2l}{\lambda}=B\!\left(\frac nN\right)y,\qquad y=\frac{v_T}{\mu E(0)},\qquad v=\frac{B(u)\,v_T}{1+B(n/N)\,y}.$$

This $v$ gives the unexpanded correction in the table, with $r$ computed from the new $l/\lambda$.

To first order in $n/N$, $r$ inside $u$ takes its nondegenerate value $y/(2+y)$, so $u=(n/N)(2+y)/(1+y)$. Then

$$\frac{v-v_0}{v_0}\simeq c\,\frac nN\left[\frac{2+y}{1+y}-\frac{y}{1+y}\right]=\frac{2c}{1+y}\,\frac nN .$$

Since $1/(1+y)=v_0/v_T$ and $Q$ is fixed, this is the boxed result.